# Why Transverse Optical Phonons in GaAs Have No Fröhlich Coupling: a numerical check

```python
"""
Result under test: a long-wavelength optical phonon in a zincblende crystal has
the macroscopic potential
    phi(q) = -4 pi i K Z (q.u) / (eps_inf * cell * q^2),
so transverse (TO) waves, with q.u = 0, have polarisation but no Frohlich
coupling, while longitudinal (LO) waves scatter electrons.
Symbols: u relative displacement of the two sublattices, Z Born charge (in e),
cell primitive-cell volume, K = e^2/(4 pi eps0), eps_inf electronic dielectric
constant. Working units: eV, nm, elementary charge; rates in 1/s.
Material inputs are rough typical GaAs values. The quadrupole strength, the
optical deformation potential and the dispersion anisotropy are assumed sizes.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

pi = np.pi
K = sc.e / (4 * pi * sc.epsilon_0) * 1e9            # eV nm
hbar = sc.hbar / sc.e                               # eV s
hbar_c = hbar * sc.c * 1e9                          # eV nm

# ---------------- inputs ----------------
a = 0.565                  # cubic lattice constant, nm
Z = 2.2                    # Born charge, e
eps_inf = 10.9
w_to = 0.0332              # TO phonon energy, eV
mass_ga, mass_as = 69.72, 74.92    # atomic mass units
m_eff = 0.067              # conduction mass / free-electron mass
gap = 1.42                 # eV
valley_L = 0.29            # L valley above Gamma minimum, eV
temperature = 300.0        # K
energy = 0.10              # electron kinetic energy, eV
wavelength = 20.0          # nm
u0 = 0.001                 # displacement amplitude, nm
density = 1e16             # free electrons, cm^-3
quadrupole = 0.6           # induced quadrupole per displacement, e nm
d_opt = 40.0               # optical deformation potential, eV
anisotropy = 0.2           # relative size of anisotropic dispersion

cell = a**3 / 4
mu = mass_ga * mass_as / (mass_ga + mass_as)
h2_mu = hbar_c**2 / (mu * sc.atomic_mass * sc.c**2 / sc.e)        # eV nm^2
h2_m = hbar_c**2 / (m_eff * sc.m_e * sc.c**2 / sc.e)              # eV nm^2
kT = sc.k * temperature / sc.e
strength = 4 * pi * K * Z / (eps_inf * cell)   # q * (energy per displacement)

# ---- potential of a wave of lattice dipoles by direct summation ----
# Unit lattice constant, no electronic screening; a Gaussian cutoff of length L
# makes the sum converge and its 1/L^2 effect is removed with two lengths.
# What is left of the cutoff shifts the LO ratio by about 0.002.
def dipole_vector(q, L):
    m = int(3.3 * L * 2)
    idx = np.arange(-m, m + 1)
    J, M = np.meshgrid(idx, idx, indexing="ij")
    planes = []
    for parity in (0, 1):
        keep = (J + M) % 2 == parity
        planes.append((J[keep] / 2.0, M[keep] / 2.0))
    total = np.zeros(3)
    for i in idx:
        y, z = planes[i % 2]
        x = i / 2.0
        r2 = x * x + y * y + z * z
        r2 = np.where(r2 == 0, np.inf, r2)
        w = np.exp(-r2 / L**2) / (r2 * np.sqrt(r2))
        w = w * np.sin(q[0] * x + q[1] * y + q[2] * z)
        total += np.array([x * w.sum(), (y * w).sum(), (z * w).sum()])
    return -0.25 * total       # potential at origin per unit polarisation

q_len = 0.5
q_dir = np.array([2.0, 1.0, 0.0]) / np.sqrt(5)
t_dir = np.array([-1.0, 2.0, 0.0]) / np.sqrt(5)
L1, L2 = 12.0, 17.0
s1 = dipole_vector(q_len * q_dir, L1)
s2 = dipole_vector(q_len * q_dir, L2)
lattice = (L2**2 * s2 - L1**2 * s1) / (L2**2 - L1**2)
expected = -4 * pi / q_len
lo_sum_ratio = lattice @ q_dir / expected
to_sum_ratio = lattice @ t_dir / expected
# finite q*a makes the site potential differ from the average by under 2 %
assert abs(lo_sum_ratio - 1) < 0.02
assert abs(to_sum_ratio) < 1e-3

# ---- the example waves, with electronic screening ----
q = 2 * pi / wavelength
P_ion = Z * u0 / cell                               # e/nm^2
rho_ion = q * P_ion                                 # e/nm^3
phi_lo = 4 * pi * K * rho_ion / (eps_inf * q**2)    # V
field_lo = q * phi_lo                               # V/nm
n = 400
dx = wavelength / n
x_node = np.arange(n) * dx
x_half = x_node + dx / 2
P_half = P_ion * np.sin(q * x_half)
eye = np.eye(n)
laplace = (np.roll(eye, 1, 1) + np.roll(eye, -1, 1) - 2 * eye) / dx**2
source = 4 * pi * K * (P_half - np.roll(P_half, 1)) / dx
phi_grid = np.linalg.lstsq(eps_inf * laplace, source, rcond=None)[0]
E_half = -(np.roll(phi_grid, -1) - phi_grid) / dx
P_total = P_half + (eps_inf - 1) * E_half / (4 * pi * K)
rho_grid = -(P_total - np.roll(P_total, 1)) / dx
phi_amp = -2 * np.mean(phi_grid * np.cos(q * x_node))
P_amp = 2 * np.mean(P_total * np.sin(q * x_half))
rho_amp = -2 * np.mean(rho_grid * np.cos(q * x_node))
assert abs(phi_amp / phi_lo - 1) < 1e-3
assert abs(P_amp / (P_ion / eps_inf) - 1) < 1e-3
assert abs(rho_amp / (rho_ion / eps_inf) - 1) < 1e-3

# ---- normal modes with the macroscopic restoring field ----
def modes(qv, aniso=0.0):
    qn = np.linalg.norm(qv, axis=1)
    qh = qv / qn[:, None]
    D = w_to**2 * np.eye(3) + h2_mu * Z * strength * np.einsum(
        "ni,nj->nij", qh, qh)
    short = np.einsum("ni,nj->nij", qv, qv) * (1 - np.eye(3))
    D = D + aniso * w_to**2 * (a / (2 * pi))**2 * short
    w2, vec = np.linalg.eigh(D)
    return np.sqrt(w2), np.einsum("ni,nib->nb", qh, vec), qn

w_branch, _, _ = modes(np.array([[0.2, 0.1, 0.05]]))
w_lo = w_branch[0, 2]
assert np.allclose(w_branch[0, :2], w_to, rtol=1e-10)
u_static = Z * h2_mu / w_to**2                  # displacement per unit field
eps_s = eps_inf + 4 * pi * K * Z * u_static / cell
assert abs(eps_s / eps_inf / (w_lo / w_to)**2 - 1) < 1e-10

# ---- golden-rule rates by quadrature over final directions ----
k_dir = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
e1 = np.cross(k_dir, [0.0, 0.0, 1.0])
e1 /= np.linalg.norm(e1)
e2 = np.cross(k_dir, e1)
cos_t, w_t = np.polynomial.legendre.leggauss(80)
az = 2 * pi * np.arange(24) / 24
C, A = np.meshgrid(cos_t, az, indexing="ij")
S = np.sqrt(1 - C**2)
dirs = (C[..., None] * k_dir + (S * np.cos(A))[..., None] * e1
        + (S * np.sin(A))[..., None] * e2).reshape(-1, 3)
weights = np.repeat(w_t * 2 * pi / 24, 24)

def wave_number(E, alpha=0.0):
    return np.sqrt(2 * E * (1 + alpha * E) / h2_m)

def bose(w):
    return 1 / np.expm1(w / kT)

def rate(w, coupling2, alpha=0.0):
    """coupling2(q vectors): squared electron energy per displacement."""
    total = 0.0
    for sign, occ in ((1, bose(w)), (-1, bose(w) + 1)):
        E_f = energy + sign * w
        k_f = wave_number(E_f, alpha)
        qv = k_f * dirs - wave_number(energy, alpha) * k_dir
        summed = np.sum(weights * coupling2(qv)) * cell * h2_mu / (2 * w)
        states = k_f * (1 + 2 * alpha * E_f) / h2_m / (8 * pi**3)
        total += 2 * pi / hbar * occ * states * summed
    return total

def polar(branches, aniso=0.0):
    def coupling2(qv):
        _, along, qn = modes(qv, aniso)
        return (strength / qn)**2 * np.sum(along[:, branches]**2, axis=1)
    return coupling2

rate_lo = rate(w_lo, polar([2]))
rate_to = rate(w_to, polar([0, 1]))
k = wave_number(energy)
k_abs, k_em = wave_number(energy + w_lo), wave_number(energy - w_lo)
log_abs = np.log((k_abs + k) / (k_abs - k))
log_em = np.log((k + k_em) / (k - k_em))
inv_eps = 1 / eps_inf - 1 / eps_s
prefactor = K * inv_eps * w_lo / (h2_m * k * hbar)
part_abs = prefactor * bose(w_lo) * log_abs
part_em = prefactor * (bose(w_lo) + 1) * log_em
assert abs(rate_lo / (part_abs + part_em) - 1) < 1e-6
assert rate_to / rate_lo < 1e-20

# ---- symmetry: which couplings the tetrahedral group permits ----
group = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        if np.prod(signs) == 1:
            group.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(group) == 24
assert np.allclose(sum(group), 0)      # no invariant linear in displacement
T = np.random.default_rng(1).normal(size=(3, 3, 3))
T_avg = sum(np.einsum("ai,bj,ck,ijk->abc", R, R, R, T) for R in group) / 24
xyz = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    xyz[p] = 1
assert abs(T_avg[0, 1, 2]) > 1e-3
assert np.allclose(T_avg, T_avg[0, 1, 2] * xyz)

# ---- induced quadrupoles, displacement held exactly transverse ----
# This is not a normal mode. The true TO mode tilts slightly towards q, and the
# dipolar charge of that tilt cancels nearly all of the quadrupole charge, so
# the rate below is not the TO scattering rate.
d = 0.01
charge = quadrupole * u0 / (4 * d**2)
sites = d * np.array([[1, 1, 0], [-1, -1, 0], [1, -1, 0], [-1, 1, 0]])
values = charge * np.array([1, 1, -1, -1])
q_test = np.array([0.3, 0.2, 0.1])
cloud = np.sum(values * np.exp(-1j * sites @ q_test))
assert abs(cloud / (-quadrupole * u0 * q_test[0] * q_test[1]) - 1) < 1e-3

def quadrupolar(qv):
    h = qv / np.linalg.norm(qv, axis=1)[:, None]
    v = np.stack([h[:, 1] * h[:, 2], h[:, 2] * h[:, 0], h[:, 0] * h[:, 1]], 1)
    transverse2 = np.sum(v**2, axis=1) - np.sum(v * h, axis=1)**2
    return (strength * quadrupole / Z)**2 * transverse2

rate_quad = rate(w_to, quadrupolar)

# ---- other neglected effects ----
# rate_padmix covers coupling among p-like parts only and ignores the orbital
# directions, which reduce that coupling several-fold.
# rate_nonpar leaves out the Bloch overlap factor, which lowers the LO rate by
# about as much as the non-parabolic dispersion raises it.
alpha = (1 - m_eff)**2 / gap
p_weight = alpha * energy / (1 + 2 * alpha * energy)
rate_padmix = rate(w_to, lambda v: np.full(len(v), 2 * (p_weight * d_opt / a)**2))
rate_mix = rate(w_to, polar([0, 1], anisotropy))
rate_nonpar = rate(w_lo, polar([2]), alpha)
n_nm = density * 1e-21
q_debye2 = 4 * pi * K * n_nm / (eps_s * kT)
bare = polar([2])

def screened(qv):
    q2 = np.sum(qv**2, axis=1)
    return bare(qv) * (q2 / (q2 + q_debye2))**2

rate_screen = rate(w_lo, screened)
plasma = np.sqrt(4 * pi * K * n_nm * h2_m / eps_inf)
N_c = 2 * (kT / (2 * pi * h2_m))**1.5 * 1e21

# transverse field of the retarded TO wave, at the smallest exchanged q; the full
# electron speed is used, so the amplitude ratio is an upper bound
q_min = wave_number(energy + w_to) - k
light2 = (hbar_c * q_min)**2
field_ratio = eps_inf * w_to**2 / (light2 - eps_inf * w_to**2)
shift = brentq(lambda x: light2 / (w_to**2 * (1 - x)) - eps_inf
               - (eps_s - eps_inf) / x, 1e-10, 0.5, xtol=1e-16)
assert abs(shift / ((eps_s / eps_inf - 1) * field_ratio) - 1) < 1e-3
retarded = h2_m * k * q_min / w_to * field_ratio
assert energy + w_lo < valley_L

to_uC = sc.e * 1e18 * 100
def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())

show("lattice constant", a, "nm")
show("cell volume", cell, "nm^3")
show("Born charge", Z, "e")
show("electronic dielectric constant", eps_inf)
show("static dielectric constant (computed)", eps_s)
show("reduced mass", mu, "u")
show("TO phonon energy", w_to, "eV")
show("LO phonon energy (computed)", w_lo, "eV")
show("dipole-lattice test, q times lattice constant", q_len)
show("LO lattice sum / formula", lo_sum_ratio, fmt=".4f")
show("TO lattice sum / LO formula", to_sum_ratio, fmt=".1e")
show("wavelength", wavelength, "nm")
show("wavevector q", q, "1/nm")
show("displacement amplitude, both waves", u0, "nm")
show("ionic polarisation, both waves", P_ion * to_uC, "uC/cm2")
show("total polarisation, TO", P_ion * to_uC, "uC/cm2")
show("total polarisation, LO", P_amp * to_uC, "uC/cm2")
show("LO ionic charge density amplitude", rho_ion, "e/nm^3")
show("LO total bound charge amplitude", rho_amp, "e/nm^3")
show("LO potential amplitude, formula", phi_lo, "V")
show("LO potential amplitude, grid", phi_amp, "V")
show("LO field amplitude", field_lo * 10, "MV/cm")
show("temperature", temperature, "K")
show("effective mass / electron mass", m_eff)
show("electron energy", energy, "eV")
show("electron wavevector k", k, "1/nm")
show("final k after absorption", k_abs, "1/nm")
show("final k after emission", k_em, "1/nm")
show("LO phonon occupation", bose(w_lo))
show("1/eps_inf - 1/eps_s", inv_eps)
show("LO absorption rate, formula", part_abs, "1/s", ".3e")
show("LO emission rate, formula", part_em, "1/s", ".3e")
show("LO total rate, quadrature", rate_lo, "1/s", ".3e")
show("LO scattering time", 1e12 / rate_lo, "ps", ".3f")
show("TO/LO rate, dipolar model (rounding only)", rate_to / rate_lo, fmt=".0e")
show("assumed quadrupole strength", quadrupole, "e nm")
show("frozen transverse displacement (not a normal mode)/LO rate, quadrupole", rate_quad / rate_lo, fmt=".1e")
show("assumed optical deformation potential", d_opt, "eV")
show("band gap", gap, "eV")
show("p-like weight estimate", p_weight, fmt=".3f")
show("TO/LO rate, p-p coupling, orbital directions ignored (too high)", rate_padmix / rate_lo, fmt=".1e")
show("assumed dispersion anisotropy", anisotropy)
show("TO/LO rate, mode-mixing estimate", rate_mix / rate_lo, fmt=".1e")
show("smallest exchanged q for TO", q_min, "1/nm")
show("TO/LO amplitude, retarded field (upper bound)", retarded, fmt=".1e")
show("non-parabolicity", alpha, "1/eV", ".3f")
show("LO rate change, non-parabolic dispersion without overlap factor", 100 * (rate_nonpar / rate_lo - 1), "%", ".1f")
show("free-electron density", density, "cm^-3", ".1e")
show("Debye length", 1 / np.sqrt(q_debye2), "nm", ".1f")
show("LO rate change, static screening", 100 * (rate_screen / rate_lo - 1), "%", ".1f")
show("plasmon energy", plasma, "eV", ".4f")
show("density / effective density of states", density / N_c, fmt=".3f")
show("highest final energy", energy + w_lo, "eV")
show("L valley energy", valley_L, "eV")
print("all assertions hold")
```

Output:

```
lattice constant: 0.565 nm
cell volume: 0.04509 nm^3
Born charge: 2.2 e
electronic dielectric constant: 10.9
static dielectric constant (computed): 12.94
reduced mass: 36.11 u
TO phonon energy: 0.0332 eV
LO phonon energy (computed): 0.03617 eV
dipole-lattice test, q times lattice constant: 0.5
LO lattice sum / formula: 0.9946
TO lattice sum / LO formula: -6.3e-06
wavelength: 20 nm
wavevector q: 0.3142 1/nm
displacement amplitude, both waves: 0.001 nm
ionic polarisation, both waves: 0.7817 uC/cm2
total polarisation, TO: 0.7817 uC/cm2
total polarisation, LO: 0.07172 uC/cm2
LO ionic charge density amplitude: 0.01533 e/nm^3
LO total bound charge amplitude: 0.001406 e/nm^3
LO potential amplitude, formula: 0.2578 V
LO potential amplitude, grid: 0.2578 V
LO field amplitude: 0.81 MV/cm
temperature: 300 K
effective mass / electron mass: 0.067
electron energy: 0.1 eV
electron wavevector k: 0.4193 1/nm
final k after absorption: 0.4894 1/nm
final k after emission: 0.335 1/nm
LO phonon occupation: 0.3276
1/eps_inf - 1/eps_s: 0.01446
LO absorption rate, formula: 2.015e+12 1/s
LO emission rate, formula: 6.981e+12 1/s
LO total rate, quadrature: 8.996e+12 1/s
LO scattering time: 0.111 ps
TO/LO rate, dipolar model (rounding only): 1e-30
assumed quadrupole strength: 0.6 e nm
frozen transverse displacement (not a normal mode)/LO rate, quadrupole: 1.4e-03
assumed optical deformation potential: 40 eV
band gap: 1.42 eV
p-like weight estimate: 0.055
TO/LO rate, p-p coupling, orbital directions ignored (too high): 7.3e-04
assumed dispersion anisotropy: 0.2
TO/LO rate, mode-mixing estimate: 1.5e-07
smallest exchanged q for TO: 0.06463 1/nm
TO/LO amplitude, retarded field (upper bound): 6.9e-05
non-parabolicity: 0.613 1/eV
LO rate change, non-parabolic dispersion without overlap factor: 4.3 %
free-electron density: 1.0e+16 cm^-3
Debye length: 43.0 nm
LO rate change, static screening: -3.4 %
plasmon energy: 0.0043 eV
density / effective density of states: 0.023
highest final energy: 0.1362 eV
L valley energy: 0.29 eV
all assertions hold
```
